# Why the linear Ravindra relation fails for wide-gap oxides: verification in Python

```python
"""
Result under test: the line n = 4.084 - 0.62*gap (gap in eV) gives n < 1
above about 4.97 eV, whereas a passive ground-state insulator has a static
electronic permittivity eps > 1 and hence a static index sqrt(eps) > 1.
Symbols: alpha = static polarizability, delta = lowest dipole-active
excitation, N = electron number, F = field, X = sum of electron positions.
Model calculations use atomic units; the capacitor uses eV, nm and V/nm.
Material inputs are rough typical values, not computed material properties.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh, eigh_tridiagonal, solve
from scipy.optimize import brentq, minimize_scalar

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
INTERCEPT, SLOPE = 4.084, 0.62


def line_index(gap):
    return INTERCEPT - SLOPE * gap


# Crossings of the empirical line.
crossings = {}
for target in (1, 0, -1):
    root = brentq(lambda gap: line_index(gap) - target, 0, 20)
    assert abs(root - (INTERCEPT - target) / SLOPE) < 1e-10
    crossings[target] = root
    print(f"gap where line index = {target}: {root:.3f} eV")
assert line_index(crossings[1] + 0.01) < 1 < line_index(crossings[1] - 0.01)

# Field at the centre of a uniformly polarized cylinder, from end charges.
aspect = 20.0  # length divided by diameter
radius, half_length = 1.0, aspect
disc_integral = quad(
    lambda r: r * half_length / (r * r + half_length**2) ** 1.5, 0, radius
)[0]
depolarization = disc_integral  # two discs, in units of 4*pi*P
formula = 1 - half_length / np.hypot(half_length, radius)
assert abs(depolarization - formula) < 1e-10
assert depolarization < 0.01
print(f"needle length/diameter: {aspect:.0f}")
print(f"needle central depolarization factor: {depolarization:.5f}")

# Interacting two-electron models on a sinc grid.
points = 34
step = 0.6
x = (np.arange(points) - (points - 1) / 2) * step
separation = np.subtract.outer(np.arange(points), np.arange(points))
kinetic = np.empty((points, points))
off = separation != 0
kinetic[off] = (-1.0) ** separation[off] / (step * separation[off]) ** 2
np.fill_diagonal(kinetic, np.pi**2 / (6 * step**2))
identity = np.eye(points)
two_kinetic = np.kron(kinetic, identity) + np.kron(identity, kinetic)
x1, x2 = np.repeat(x, points), np.tile(x, points)
total_x = x1 + x2
repulsion = 1 / np.sqrt((x1 - x2) ** 2 + 1)
models = {
    "quartic 0.001": lambda z: 0.001 * z**4,
    "quartic 0.01": lambda z: 0.01 * z**4,
    "quartic 0.1": lambda z: 0.1 * z**4,
    "soft atom": lambda z: -2 / np.sqrt(z**2 + 1),
}
bound_fractions = []
for name, potential in models.items():
    hamiltonian = two_kinetic + np.diag(
        potential(x1) + potential(x2) + repulsion
    )
    energies, states = eigh(hamiltonian)
    ground = states[:, 0]
    gaps = energies[1:] - energies[0]
    weights = (states[:, 1:].T @ (total_x * ground)) ** 2
    delta = gaps[weights > 1e-10][0]
    alpha = 2 * np.sum(weights / gaps)
    field = 0.002 * delta
    shifted = [
        eigh(
            hamiltonian + np.diag(sign * field * total_x),
            eigvals_only=True,
            subset_by_index=[0, 0],
        )[0]
        for sign in (-1, 1)
    ]
    alpha_field = -(sum(shifted) - 2 * energies[0]) / field**2
    assert abs(alpha / alpha_field - 1) < 5e-4  # finite-field truncation
    oscillator_sum = 2 * np.sum(weights * gaps)
    assert abs(oscillator_sum - 2) < 1e-3  # finite-grid error
    assert 0 < alpha_field < 2 / delta**2
    source = total_x * ground
    source -= ground * (ground @ source)

    def dynamic_alpha(frequency):
        total = 0.0
        for sign in (-1, 1):
            matrix = hamiltonian - np.eye(points**2) * (
                energies[0] + sign * frequency
            )
            total += source @ solve(matrix, source, assume_a="sym")
        return total

    frequency = 0.34 * delta
    response = dynamic_alpha(frequency)
    assert alpha_field < response
    assert response <= alpha / (1 - (frequency / delta) ** 2) * (1 + 1e-8)
    if name == "quartic 0.01":
        above_resonance = dynamic_alpha(2 * delta)
        assert above_resonance < 0
    fraction = alpha * delta**2 / 2
    bound_fractions.append(fraction)
    print(f"{name}: gap {delta*HARTREE:.2f} eV, alpha {alpha:.3f} a.u.,"
          f" alpha/bound {fraction:.3f}")
assert max(bound_fractions) - min(bound_fractions) > 0.05
print(f"quartic 0.01 alpha at twice its gap: {above_resonance:.3f} a.u.")

# One electron and one movable nucleus: relaxation adds polarizability.
grid = np.linspace(-14, 17, 311)
spacing = grid[1] - grid[0]


def diatomic_energy(position, field):
    potential = -1.2 / np.sqrt(grid**2 + 1)
    potential -= 1 / np.sqrt((grid - position) ** 2 + 1)
    diagonal = 1 / spacing**2 + potential + field * grid
    electron = eigh_tridiagonal(
        diagonal,
        np.full(len(grid) - 1, -0.5 / spacing**2),
        eigvals_only=True,
        select="i",
        select_range=(0, 0),
    )[0]
    return electron + 0.25 * (position - 3) ** 2 - field * position


def relax(field):
    return minimize_scalar(
        lambda position: diatomic_energy(position, field),
        bounds=(1.5, 4.5), method="bounded", options={"xatol": 1e-9},
    )


rest = relax(0)
df, dr = 0.001, 0.005
clamped = -(diatomic_energy(rest.x, df) + diatomic_energy(rest.x, -df)
            - 2 * rest.fun) / df**2
relaxed = -(relax(df).fun + relax(-df).fun - 2 * rest.fun) / df**2
stiffness = (diatomic_energy(rest.x + dr, 0)
             + diatomic_energy(rest.x - dr, 0) - 2 * rest.fun) / dr**2
effective_charge = -sum(
    sr * sf * diatomic_energy(rest.x + sr * dr, sf * df)
    for sr in (-1, 1) for sf in (-1, 1)
) / (4 * dr * df)
lattice_part = effective_charge**2 / stiffness
assert stiffness > 0 and relaxed > clamped > 0
assert abs((relaxed - clamped) / lattice_part - 1) < 0.01  # finite steps
print(f"diatomic clamped alpha: {clamped:.3f} a.u.")
print(f"diatomic relaxed alpha: {relaxed:.3f} a.u.")
print(f"diatomic Z*^2/K_eff: {lattice_part:.3f} a.u.")

# Rough oxide gaps and visible indices.
oxides = {"TiO2": (3.2, 2.5), "HfO2": (5.8, 2.0),
          "MgO": (7.8, 1.7), "SiO2": (9.0, 1.5)}
for name, (gap, visible_index) in oxides.items():
    index = line_index(gap)
    print(f"{name}: rough gap {gap:.1f} eV, rough index {visible_index:.1f},"
          f" line n {index:.3f}, n^2 {index**2:.3f}")
assert line_index(oxides["SiO2"][0]) < -1

# HfO2 bounds; all electrons are counted.
gap, visible_index = oxides["HfO2"]
bad_index = line_index(gap)
bad_eps, good_eps = bad_index**2, visible_index**2
wavelength = 633.0
photon = const.h * const.c / (const.e * wavelength * 1e-9)
lower_eps = 1 + (good_eps - 1) * (1 - (photon / gap) ** 2)
electrons, volume = 72 + 2 * 8, 35.0
plasma = HARTREE * np.sqrt(4 * np.pi * electrons * BOHR**3 / volume)
upper_eps = 1 + (plasma / gap) ** 2
assert bad_eps < 1 < lower_eps < good_eps < upper_eps
print(f"optical wavelength: {wavelength:.0f} nm")
print(f"photon energy: {photon:.3f} eV")
print(f"HfO2 lower bound on static index: {np.sqrt(lower_eps):.3f}")
print(f"HfO2 electrons per formula unit: {electrons}")
print(f"HfO2 rough formula-unit volume: {volume:.0f} angstrom^3")
print(f"HfO2 all-electron plasma energy: {plasma:.2f} eV")
print(f"HfO2 upper bound on permittivity: {upper_eps:.1f}")

# Image-force barrier and thermally assisted tunnelling.
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
thickness, field, barrier = 10.0, 0.1, 2.0
temperature, mass, static_eps = 400.0, 0.2, 20.0
thermal = const.k * temperature / const.e
orders = np.arange(1, 201)


def image_energy(position, eps):
    z = np.asarray(position, float)
    planes = orders * thickness
    extra = np.sum(z[..., None]**2 /
                   (planes * (planes**2 - z[..., None]**2)), axis=-1)
    return -coulomb / (2 * eps) * (1 / (2 * z) + extra)


# Compare the resummed two-plate energy with the alternating midplane sum.
terms = np.arange(1, 20001)
alternating = np.sum((-1.0)**terms / terms)
midplane = coulomb * alternating / (good_eps * thickness)
assert abs(midplane / image_energy(thickness / 2, good_eps) - 1) < 2e-4


def simple_lowering(eps):
    top = minimize_scalar(
        lambda z: field * z + coulomb / (4 * eps * z),
        bounds=(0.05, 50), method="bounded", options={"xatol": 1e-9},
    )
    expected = np.sqrt(coulomb * field / eps)
    assert abs(top.fun / expected - 1) < 1e-8
    return top.fun, top.x


def two_plate_lowering(eps):
    return minimize_scalar(
        lambda z: field * z - float(image_energy(z, eps)),
        bounds=(0.05, 9.95), method="bounded",
    ).fun


positions = np.linspace(0.01, thickness - 0.01, 4000)
decay = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9


def tunnel_action(profile, energy):
    heights = np.clip(profile - energy, 0, None)
    return 2 * decay * trapezoid(np.sqrt(heights), positions)


no_image = barrier - field * positions
closed_action = 4 * decay / (3 * field) * (
    barrier**1.5 - (barrier - field * thickness)**1.5
)
# The grid omits 0.01 nm beside each plate.
assert abs(tunnel_action(no_image, 0) / closed_action - 1) < 5e-3


def combined_exponent(eps):
    profile = barrier - field * positions + image_energy(positions, eps)
    trial = np.linspace(0, profile.max(), 500)
    return min(e / thermal + tunnel_action(profile, e) for e in trial)


good_drop, good_top = simple_lowering(good_eps)
bad_drop, bad_top = simple_lowering(bad_eps)
static_drop, _ = simple_lowering(static_eps)
good_two, bad_two = map(two_plate_lowering, (good_eps, bad_eps))
good_exponent, bad_exponent = map(combined_exponent, (good_eps, bad_eps))
assert bad_drop > good_drop > static_drop
assert bad_exponent < good_exponent
print(f"film thickness: {thickness:.0f} nm")
print(f"oxide field: {field*10:.1f} MV/cm")
print(f"temperature: {temperature:.0f} K; kT: {thermal:.5f} eV")
print(f"rough barrier: {barrier:.1f} eV; rough mass: {mass:.1f} m_e")
print(f"barrier lowering, rough optical eps {good_eps:.1f}: {good_drop:.3f} eV")
print(f"barrier lowering, line eps {bad_eps:.3f}: {bad_drop:.3f} eV")
print(f"barrier-top positions, optical/line: {good_top:.2f}/{bad_top:.2f} nm")
print(f"over-barrier emission ratio, line/optical:"
      f" {np.exp((bad_drop-good_drop)/thermal):.2e}")

# Sizes of effects left out of the simple barrier estimate.
speed = np.sqrt(const.k * temperature / (mass * const.m_e))
transit = good_top * 1e-9 / speed
phonon = 0.04
period = const.h / (phonon * const.e)
assert transit < period
gap_spread, gap_rate = 0.3, 0.0005
thermal_shift = gap_rate * (temperature - 300)
low_gap = gap - gap_spread - thermal_shift
assert line_index(low_gap) < 1
breakdown = 4.0
print(f"second-plate extra lowering, optical eps: {good_two-good_drop:.5f} eV")
print(f"second-plate extra lowering, line eps: {bad_two-bad_drop:.4f} eV")
print(f"over-barrier exponent, optical eps: {(barrier-good_drop)/thermal:.2f}")
print(f"combined exponent, optical eps: {good_exponent:.2f}")
print(f"combined exponent, line eps: {bad_exponent:.2f}")
print(f"ratio of exp(-combined exponent), line/optical:"
      f" {np.exp(good_exponent-bad_exponent):.2e}")
print(f"lowering with rough static eps {static_eps:.0f}: {static_drop:.3f} eV")
print(f"transit time to barrier top: {transit*1e15:.2f} fs")
print(f"period of rough {phonon*1000:.0f} meV phonon: {period*1e15:.1f} fs")
print(f"rough gap spread: {gap_spread:.1f} eV")
print(f"rough thermal gap shift, 300 to 400 K: {thermal_shift:.3f} eV")
print(f"line index at lowered gap {low_gap:.2f} eV: {line_index(low_gap):.3f}")
print(f"field/rough {breakdown:.0f} MV/cm breakdown: {field*10/breakdown:.2f}")
print("finished without a failed check")
```

Printed output:

```
gap where line index = 1: 4.974 eV
gap where line index = 0: 6.587 eV
gap where line index = -1: 8.200 eV
needle length/diameter: 20
needle central depolarization factor: 0.00125
quartic 0.001: gap 6.45 eV, alpha 34.548 a.u., alpha/bound 0.972
quartic 0.01: gap 11.71 eV, alpha 10.523 a.u., alpha/bound 0.975
quartic 0.1: gap 22.95 eV, alpha 2.766 a.u., alpha/bound 0.984
soft atom: gap 14.53 eV, alpha 5.596 a.u., alpha/bound 0.797
quartic 0.01 alpha at twice its gap: -3.422 a.u.
diatomic clamped alpha: 9.343 a.u.
diatomic relaxed alpha: 10.807 a.u.
diatomic Z*^2/K_eff: 1.463 a.u.
TiO2: rough gap 3.2 eV, rough index 2.5, line n 2.100, n^2 4.410
HfO2: rough gap 5.8 eV, rough index 2.0, line n 0.488, n^2 0.238
MgO: rough gap 7.8 eV, rough index 1.7, line n -0.752, n^2 0.566
SiO2: rough gap 9.0 eV, rough index 1.5, line n -1.496, n^2 2.238
optical wavelength: 633 nm
photon energy: 1.959 eV
HfO2 lower bound on static index: 1.913
HfO2 electrons per formula unit: 88
HfO2 rough formula-unit volume: 35 angstrom^3
HfO2 all-electron plasma energy: 58.88 eV
HfO2 upper bound on permittivity: 104.1
film thickness: 10 nm
oxide field: 1.0 MV/cm
temperature: 400 K; kT: 0.03447 eV
rough barrier: 2.0 eV; rough mass: 0.2 m_e
barrier lowering, rough optical eps 4.0: 0.190 eV
barrier lowering, line eps 0.238: 0.778 eV
barrier-top positions, optical/line: 0.95/3.89 nm
over-barrier emission ratio, line/optical: 2.55e+07
second-plate extra lowering, optical eps: 0.00020 eV
second-plate extra lowering, line eps: 0.0537 eV
over-barrier exponent, optical eps: 52.52
combined exponent, optical eps: 51.90
combined exponent, line eps: 32.98
ratio of exp(-combined exponent), line/optical: 1.64e+08
lowering with rough static eps 20: 0.085 eV
transit time to barrier top: 5.45 fs
period of rough 40 meV phonon: 103.4 fs
rough gap spread: 0.3 eV
rough thermal gap shift, 300 to 400 K: 0.050 eV
line index at lowered gap 5.45 eV: 0.705
field/rough 4 MV/cm breakdown: 0.25
finished without a failed check
```
